\section*{Heat Flow Along Parallel Dislocations in a Single-Speed Debye Solid}

\section{One phonon and one line}

A phonon of frequency $\omega$ travels at $60^\circ$ to a straight, static dislocation that lies along $z$. The solid is isotropic and all its phonons have the same speed $v$, so $\omega=vq$. The phonon has $q_z=q\cos60^\circ=q/2$ and drifts along the line at $v_z=v/2$.

It now scatters. The defect is static, so $\omega$, and with it $q$, is unchanged. The line looks the same from every height $z$, so it cannot supply wavevector along $z$, and $q_z$ is unchanged. The angle to the line is therefore still $60^\circ$ and the phonon still drifts at $v/2$. Only its azimuth $\varphi$ around the line has changed.

The energy current that a phonon carries along $z$ is
\begin{equation}
\hbar\omega v_z=\hbar\,(vq)\,\frac{vq_z}{q}=\hbar v^2q_z .
\label{eq:current}
\end{equation}
It is the same before and after the event, however strong the scattering. Conservation of $q_z$ is half of the reason. The other half is that, with one speed, the energy current along $z$ is fixed by $q_z$. With two speeds the second half fails, and its cost is found below.

Below, $\theta$ is the angle between $\mathbf q$ and the line, $\mu=\cos\theta$, $s=\sin\theta$, and $k=qs$ is the wavevector across the line. The three polarizations share the speed $v$ and count as one branch of weight 3. The lines are parallel, infinitely long and of density $N$ per unit area.

\section{Many lines and strong scattering}

Let $L_0$ be the wave operator of the perfect solid, with eigenvalues $\omega^2$, and $V$ the change made by all the lines together. Scattering is described by
\begin{equation}
\mathcal T=V+V\,(\omega^2+i0-L_0-V)^{-1}\,V .
\end{equation}
Let $U_a$ shift everything by $a$ along $z$. Both $L_0$ and $V$ commute with $U_a$; hence so do the inverse and $\mathcal T$. A plane wave is multiplied by $e^{-iq_za}$ under the shift, so $\mathcal T=U_a^\dagger\mathcal T U_a$ gives
\begin{equation}
\langle\mathbf q'|\mathcal T|\mathbf q\rangle
=e^{i(q_z'-q_z)a}\langle\mathbf q'|\mathcal T|\mathbf q\rangle .
\end{equation}
In a continuum this holds for every $a$, so the element vanishes unless $q_z'=q_z$. No expansion in $V$ was used, and multiple scattering between lines is included.

This was tested on a $6\times6\times8$ periodic lattice of scalar springs with two parallel columns of altered springs. The largest element of $\mathcal T$ that changes $q_z$ was $3\times10^{-16}$ of the largest element, which is rounding error. When both columns were shifted sideways by one site over half their length, the ratio became $0.54$. Straightness matters.

\section{The contribution of the lines to resistance along them}

Write the phonon occupation as $n=n_0+g$, with $n_0$ the Bose function at the local temperature. For a gradient along $z$ the linear Boltzmann equation is
\begin{equation}
v_z\frac{\partial n_0}{\partial T}\frac{dT}{dz}=-(R+D)\,g ,
\label{eq:bte}
\end{equation}
where $D$ describes the dislocations and $R$ all other scattering. With $W$ the rate from one state to another,
\begin{equation}
(Dg)(\mathbf q)=\sum_{\mathbf q'}\left[W(\mathbf q\to\mathbf q')\,g(\mathbf q)-W(\mathbf q'\to\mathbf q)\,g(\mathbf q')\right].
\end{equation}
The states that $D$ connects form a ring: same $\omega$, same $q_z$, any $\varphi$. If $g$ depends on $\omega$ and $q_z$ alone, it is constant on the ring and can be taken out:
\begin{equation}
(Dg)(\mathbf q)=g(\omega,q_z)\sum_{\mathbf q'}\left[W(\mathbf q\to\mathbf q')-W(\mathbf q'\to\mathbf q)\right]=0 .
\label{eq:null}
\end{equation}
The sum vanishes because elastic scattering is unitary: the total rate out of a state equals the total rate into it from equally occupied states. For the long-range strain field used below, each total diverges at small angles. The first-order rates are then equal for each pair of states, $W(\mathbf q\to\mathbf q')=W(\mathbf q'\to\mathbf q)$, so the terms cancel one by one before the sum is taken.

Let $R$ be isotropic and the same for all three polarizations. The second condition is needed even with one speed: if one polarization lives twice as long as the other two, complete mixing of polarizations by the lines lowers $\kappa_\parallel$ from $2+2=4$ to $9/(2+\tfrac12)=3.6$, a loss of 10\%. The left side of (\ref{eq:bte}) is $q_z$ times a function of $q$. An operator that commutes with rotations keeps this angular form, so without dislocations the solution is $g=q_zF(q)$. This depends on $\omega$ and $q_z$ alone, so (\ref{eq:null}) gives $Dg=0$, and the same $g$ solves the equation with dislocations. Within this equation, the conductivity $\kappa_\parallel$ along the lines is unchanged at any density $N$.

If the lines are the only scatterers, $R=0$. Summing (\ref{eq:bte}) over a ring makes the right side zero, since scattering only moves phonons around the ring. The left side is not zero. There is then no steady state: the gradient keeps driving the current and nothing degrades it.

Full isotropy of $R$ is more than is needed. If $R$ is only symmetric under rotation about the line, $g$ still depends on $\omega$ and $q_z$ alone, and $Dg=0$. A dependence on azimuth does spoil the result. Suppose the other loss rate is $\rho(\varphi)$. Without mixing around the ring, $\kappa_\parallel$ is proportional to the average $\langle1/\rho\rangle$. With very fast mixing $g$ becomes uniform on the ring and $\kappa_\parallel$ is proportional to $1/\langle\rho\rangle$, which is smaller. Equation (\ref{eq:bte}) was solved on a grid of directions with a ring-mixing rate of 5, in units of the mean loss rate, and with isotropic redistribution of directions also present, at rate $e^{2\cos\Theta}\,d\Omega/4\pi$ for a turn by $\Theta$. For a constant loss rate the ratio of $\kappa_\parallel$ with and without mixing was $1.000000$. For $\rho=1+0.8\cos2\varphi$ it was $0.957$; without the isotropic redistribution, which already evens out the ring, it is $0.63$.

\section{The contribution across the lines}

\subsection{Strain and matrix element}

Take edge dislocations with Burgers vector $b$ along $x$ and Poisson ratio $\nu$. The displacements are
\begin{align}
u_x&=\frac b{2\pi}\left[\arctan\frac yx+\frac{xy}{2(1-\nu)r^2}\right],\\
u_y&=-\frac b{2\pi}\left[\frac{(1-2\nu)\ln r^2}{4(1-\nu)}+\frac{x^2-y^2}{4(1-\nu)r^2}\right].
\end{align}
Going once round the line raises the angle by $2\pi$ and $u_x$ by $b$, as it must. Symbolic differentiation confirmed elastic equilibrium, $(1-2\nu)\nabla^2\mathbf u+\nabla(\nabla\cdot\mathbf u)=0$. For the dilatation $\Delta=\partial_xu_x+\partial_yu_y$ we need
\begin{align}
\partial_x\arctan\frac yx&=-\frac y{r^2}, &
\partial_x\frac{xy}{r^2}&=\frac{y(y^2-x^2)}{r^4},\\
\partial_y\ln r^2&=\frac{2y}{r^2}, &
\partial_y\frac{x^2-y^2}{r^2}&=-\frac{4x^2y}{r^4}.
\end{align}
The two terms in $1/r^4$ add to $y(y^2-x^2+2x^2)/[2(1-\nu)r^4]=y/[2(1-\nu)r^2]$. Hence
\begin{equation}
\Delta=\frac b{2\pi}\frac y{r^2}\left[-1+\frac{1-(1-2\nu)}{2(1-\nu)}\right]
=-\frac B{2\pi}\frac y{r^2},\qquad B=b\,\frac{1-2\nu}{1-\nu}.
\end{equation}

Since $y/r^2=\partial_y\ln r$ and $\nabla^2\ln r=2\pi\delta(\mathbf r)$, the Fourier transform of $\ln r$ is $-2\pi/Q^2$ for $Q\neq0$, and that of $y/r^2$ is $-2\pi iQ_y/Q^2$. Therefore
\begin{equation}
|\Delta_Q|^2=B^2Q_y^2/Q^4 .
\end{equation}

Let strain change the local speed to $v(1-\gamma\Delta)$. Only the dilatation is coupled; the shear strain of the line, which also falls as $1/r$ and is of similar size, is left out. One wave equation with this local speed is, to first order, $\omega^2(1+2\gamma\Delta)u=-v^2\nabla^2u$, and it is the one used here. It is not the only one: a change of stiffness, $\omega^2u=-v^2\nabla\cdot[(1-2\gamma\Delta)\nabla u]$, has the same local speed but multiplies the matrix element below by $\mathbf q\cdot\mathbf q'/q^2$. The perturbation of $\omega^2$ is $-2\gamma\omega^2\Delta$; dividing by $2\omega$ turns it into a coupling of frequencies. For one line in a cross-section $\mathcal A$ it is
\begin{equation}
M=-\gamma\omega\,\Delta_Q/\mathcal A,\qquad q_z'=q_z .
\end{equation}

\subsection{Rate of momentum loss}

The $N\mathcal A$ lines are placed at random, so their rates add. Their Burgers vectors are spread over the three hexagonal directions in the plane, which replaces $Q_y^2$ by $Q^2/2$. The rate from $\varphi$ to $\varphi+\chi$ then depends on $\chi$ alone and is even in $\chi$. Acting on $\cos\varphi$, $D$ gives $\cos\varphi$ times the rate weighted by $1-\cos\chi$:
\begin{equation}
\lambda_1=N\mathcal A\int\frac{\mathcal A\,k'dk'd\chi}{(2\pi)^2}\,
2\pi\frac{\gamma^2\omega^2}{\mathcal A^2}\frac{B^2}{2Q^2}\,
\delta(\omega'-\omega)(1-\cos\chi).
\end{equation}
At fixed $q_z$, $\omega'^2=v^2(k'^2+q_z^2)$ gives $k'dk'=\omega'd\omega'/v^2$. The delta function sets $k'=k$, so $Q^2=2k^2(1-\cos\chi)$ and the angular factor cancels:
\begin{equation}
\lambda_1=\frac{N\gamma^2\omega^3}{2\pi v^2}\int_0^{2\pi}\frac{B^2}{4k^2}\,d\chi
=\frac{N\gamma^2B^2\omega^3}{4v^2k^2}
=\frac{N\gamma^2B^2\omega}{4\sin^2\theta}.
\label{eq:lambda}
\end{equation}
The last step uses $k=\omega\sin\theta/v$. A numerical golden-rule integral with a narrow Gaussian in place of the delta function agreed with (\ref{eq:lambda}) within 1\% at $\theta=0.6$ and $1.2$ rad.

\subsection{Sum over directions}

Let the other scattering have a relaxation time $\tau_0(\omega)$. For a gradient along $x$ the relaxation rate is $1/\tau_0+\lambda_1=(1+r/s^2)/\tau_0$, with
\begin{equation}
r=N\gamma^2B^2\omega\tau_0/4 .
\end{equation}
Each frequency contributes to the conductivity $\kappa_\perp$ across the lines its old amount times
\begin{equation}
F(r)=3\left\langle\frac{s^2\cos^2\varphi}{1+r/s^2}\right\rangle
=\frac32\int_0^1\frac{s^4}{s^2+r}\,d\mu .
\end{equation}
The factor 3 makes $F(0)=1$. Division gives $s^4/(s^2+r)=s^2-r+r^2/(s^2+r)$, and $s^2+r=1+r-\mu^2$, so
\begin{equation}
F(r)=\frac32\left[\frac23-r+\frac{r^2}{\sqrt{1+r}}\,\mathrm{artanh}\frac1{\sqrt{1+r}}\right].
\label{eq:F}
\end{equation}
For few lines $F\simeq1-3r/2$. For $r\gg1$, $F\simeq(3/2r)\int_0^1s^4d\mu=4/(5r)$, and the resistance across the lines grows in proportion to $N$. This limit is mostly formal: for the mean heat-carrying phonon of the example below, $r=15$ needs $10^{14}$ cm$^{-2}$, or lines 1 nm apart, too close to be treated as independent weak scatterers.

\section{The contribution that is not there}

Suppose $\lambda_1$ is added to the total rate for heat flow along $z$ as well. The lost fraction at each frequency would be
\begin{equation}
\ell_z=1-3\int_0^1\frac{\mu^2s^2}{s^2+r}\,d\mu=3r\int_0^1\frac{\mu^2}{s^2+r}\,d\mu ,
\end{equation}
whereas the true loss across the lines is
\begin{equation}
\ell_x=1-F=\frac{3r}2\int_0^1\frac{s^2}{s^2+r}\,d\mu .
\end{equation}
Their difference is
\begin{equation}
\ell_z-\ell_x=\frac{3r}2\int_0^1\frac{3\mu^2-1}{s^2+r}\,d\mu>0 .
\end{equation}
It is positive because $3\mu^2-1$ integrates to zero and its positive part lies at large $\mu$, where $1/(s^2+r)$ is largest. The false loss along the lines thus exceeds the true loss across them at every $r$. The error is to read $\lambda_1$ as a decay rate of the phonon's whole velocity. It is the decay rate of the part across the line.

\section{A nitride layer at 300 K}

The example is a GaN-like layer with threading edge dislocations along its growth axis. Rough values are $b=0.32$ nm, $\nu=0.20$, $\gamma=1$, and transverse and longitudinal speeds $4.1$ and $8.0$ km/s. These give a common speed $v=4.59$ km/s through $3/v^3=2/v_T^3+1/v_L^3$, and $B=0.32\times0.6/0.8=0.240$ nm. With lattice lengths $a=b$ and $c=0.52$ nm the cell volume is $\Omega=\sqrt3\,a^2c/2$. Counting three acoustic modes per cell gives the Debye wavevector $q_D=(6\pi^2/\Omega)^{1/3}=10.87$ nm$^{-1}$ and the Debye temperature $\hbar vq_D/k_B=381$ K. The other scattering is $1/\tau_0=A\omega^2$ with $A=4.0\times10^{-17}$ s, chosen to put the conductivity near the rough size for good GaN, $200$ W/(m\,K).

With heat capacity $C_q$ per mode,
\begin{equation}
\kappa_\parallel=\int_0^{q_D}\frac{3q^2}{2\pi^2}\,C_q\,\frac{v^2}{3Av^2q^2}\,dq
=\frac1{2\pi^2A}\int_0^{q_D}C_q\,dq .
\end{equation}
The classical value $C_q=k_B$ gives $k_Bq_D/(2\pi^2A)=190$ W/(m\,K). The first quantum correction is $C_q\simeq k_B(1-x^2/12)$ with $x=\hbar\omega/k_BT$. Its average over $q$ lowers the result by $x_D^2/36=(381/300)^2/36=4.5\%$, to 182. The full integral gives $181.9$ W/(m\,K).

At the mean heat-carrying wavevector, $5.32$ nm$^{-1}$, the frequency is $2.44\times10^{13}$ rad/s and $1/\tau_0=2.38\times10^{10}$ s$^{-1}$. For $N=10^{12}$ cm$^{-2}$ and $\theta=90^\circ$, $\lambda_1=3.5\times10^9$ s$^{-1}$. Hence $r=3.5/23.8=0.15$, and (\ref{eq:F}) gives $F=0.83$. The sum over all frequencies, with the other scattering held fixed, gives in W/(m\,K):

\begin{center}
\begin{tabular}{cccc}
$N$ (cm$^{-2}$) & along & across & false along\\
$10^{10}$ & 182 & 181 & 177\\
$10^{11}$ & 182 & 173 & 159\\
$10^{12}$ & 182 & 138 & 106
\end{tabular}
\end{center}

At $10^{12}$ cm$^{-2}$ the drop across the lines in this model is 24\%. Adding rates would predict a drop of 42\% along them, where this model has none.

The size of the drop across depends on the rough inputs. In an isotropic solid the two speeds would fix the Poisson ratio at $\nu=(v_L^2-2v_T^2)/[2(v_L^2-v_T^2)]=0.32$, not the 0.20 used here. Then $B=0.168$ nm, $r$ is about halved, and the drop across at $10^{12}$ cm$^{-2}$ is 15\% instead of 24\%. It depends as much on the form of the coupling. With $\nu=0.20$, the stiffness form of the wave equation multiplies $\lambda_1$ by $\mu^4+s^4/2$ and gives 14\%. Smoothing the field at the core, $y/r^2\to y/(r^2+r_c^2)$, gives 18\% for $r_c=b/2$ and 14\% for $r_c=b$. Coupling to the shear strain, left out here, adds a further channel of unknown strength.

The drop across grows more slowly than $N$: it is 0.7\% at $10^{10}$ cm$^{-2}$, not a hundredth of 24\%. Here $r=q_*/q$, with $q_*=0.15\times5.32=0.8$ nm$^{-1}$ at $10^{12}$ cm$^{-2}$ and proportional to $N$. All wavevectors carry nearly equal heat, so for small $q_*$ the drop is about
\begin{equation}
\frac1{q_D}\int_{q_*}^{q_D}\frac{3q_*}{2q}\,dq=\frac{3q_*}{2q_D}\ln\frac{q_D}{q_*} ,
\end{equation}
where the lower limit marks $r=1$. At $10^{10}$ cm$^{-2}$ this gives 0.8\%. The logarithm shrinks as $N$ rises, because the long waves are already blocked.

\section{What less ideal lines contribute}

\subsection{Two sound speeds}

In a real solid a line can turn a transverse phonon into a longitudinal one. The pair $(\omega,q_z)$ is conserved, but $v_z=v_s^2q_z/\omega$ changes with the branch speed $v_s$. At fixed $\omega$ and $q_z$ the number of states in a branch is proportional to $p_s/v_s^2$, from $k\,dk=\omega\,d\omega/v_s^2$, with $p_T=2$ and $p_L=1$. Let $\tau_0(\omega)$ be the same for both. Conversion adds a non-negative operator to the loss rate $1/\tau_0$, so more of it can only lower $\kappa_\parallel$. The largest loss therefore comes with complete mixing, when $g$ follows the mean of $v_z$ over all states of the pair. The contribution then changes as
\begin{equation}
\sum_s\frac{p_s}{v_s^2}v_z^2=(2v_T^2+v_L^2)\frac{q_z^2}{\omega^2}
\;\longrightarrow\;
\frac{\left(\sum_sp_sv_z/v_s^2\right)^2}{\sum_sp_s/v_s^2}
=\frac{9}{2/v_T^2+1/v_L^2}\,\frac{q_z^2}{\omega^2}.
\end{equation}
This applies for $|q_z|<\omega/v_L$, where both branches exist. There the integral of $q_z^2$ is $2\omega^3/3v_L^3$. The whole unmixed sum is $\tfrac23\omega(2/v_T+1/v_L)$. With $\eta=v_L/v_T$ the largest lost fraction is
\begin{equation}
\frac{2+\eta^2-9/(2+\eta^{-2})}{\eta^3(2+\eta^{-1})} .
\end{equation}
It vanishes at $\eta=1$. For $\eta=8.0/4.1=1.95$ it is $1.83/(7.43\times2.51)=9.8\%$. This is an upper bound for equal $\tau_0(\omega)$, reached only at unlimited conversion rate. It stays modest because transverse phonons with $|q_z|>\omega/v_L$ have no longitudinal partner.

\subsection{Broken lines}

Let the line consist of segments of length $\ell$ that scatter independently, with a short-range core potential. The amplitude $\int e^{-ipz}dz$ over a segment gives a rate proportional to $S=4\sin^2(p\ell/2)/p^2$, with $p=q(\mu'-\mu)$. For $q\ell\gg1$ the in-plane rate is $\int S\,d\mu'=2\pi\ell/q$. The relaxation rate of $v_z$ is
\begin{equation}
\frac{\frac12\iint S(\mu'-\mu)^2\,d\mu\,d\mu'}{\int\mu^2d\mu}
\simeq\frac{\frac12\,(4/q^2)\,\frac12\,4}{2/3}=\frac6{q^2},
\end{equation}
since $\sin^2$ averages to $\tfrac12$ over an area of 4. The ratio of the two rates is $3/(\pi q\ell)$. A numerical solution for weak scattering gave $0.0191$ at $q\ell=50$, as the formula does. For $\ell=10$ nm at the mean wavevector the ratio is $3/(\pi\times53.2)=1.8\%$. The long-range strain field of a segment is not covered by this estimate.

\subsection{Atomic structure of the core}

A crystal repeats along the line with period $0.52$ nm, so the core can also change $q_z$ by $G=12.1$ nm$^{-1}$. The phonon must satisfy $|q_z|\ge G-q$, which requires $q>G/2$. In this Debye model 34\% of the heat along the lines is carried by phonons for which such a jump is open. That is the exposed share, not the loss. The continuum strain field used above is uniform along $z$ and has no component at $G$. The strength of such jumps in a real crystal was not calculated.

\subsection{Tilt}

If all lines lean by $\alpha$ from the film normal and the gradient is held along the normal, the conductivity is $\kappa_\parallel\cos^2\alpha+\kappa_\perp\sin^2\alpha$. For $5^\circ$ at $10^{12}$ cm$^{-2}$ the loss is $0.0076\times24\%=0.2\%$.

\section{Weighing the contributions}

For flow along the lines, ideal scattering contributes nothing when all polarizations share one speed and one relaxation time. Branch conversion can cost at most 9.8\% under its stated assumption, and a common tilt of a few degrees costs far less. Two of the effects in the previous section were not calculated: the strength of the core jumps, of which only the reach is known here, and the long-range strain field of broken lines.

For flow across the lines, the 24\% is a leading-order estimate. Take a ray perpendicular to the line and parallel to its Burgers vector, passing at distance $|y|$. It gains a phase of size $\gamma q\,|\int\Delta\,dx|=(\gamma qB/2\pi)\int|y|\,dx/(x^2+y^2)=\gamma qB/2$. At the mean wavevector this is $5.32\times0.240/2=0.64$ rad, which is not small. Even so, a partial-wave solution of the scalar wave equation for this case, at $\theta=90^\circ$, lowers $\lambda_1$ by only about 5\%; the form of the coupling and the core matter more. The zero along the lines does not rest on this first-order estimate, since the selection rule on $q_z$ holds for the full $\mathcal T$. It does assume that phonons keep the speed of the perfect solid between collisions, which a dense array of lines alters by an amount not calculated here.

Threading dislocation densities in grown nitride layers are roughly $10^8$ to $10^{10}$ cm$^{-2}$, so $10^{12}$ cm$^{-2}$ is far above typical and stands for a very defective region near an interface. At $10^{10}$ cm$^{-2}$ this model changes the conductivity by under 1\% even across the lines, and a scattering rate three times larger would make it about 2\%. Real layers break the assumption of one speed, and their lines bend and carry kinks. The bound of 9.8\% on branch conversion need not hold for them, because it assumes equal relaxation times: if longitudinal phonons live twice as long as transverse ones of the same frequency, complete mixing costs 24\%. The surfaces of a layer add resistance too, which is left out here. The mean free path is 193 nm at the mean wavevector but grows as $1/q^2$. In this model about 16\% of the heat is carried by phonons with paths above 2000 nm, so even layers several micrometres thick are affected. The numerical output below lists the remaining values.

\section*{Computed values}
\begin{verbatim}
TESTS
q_z-changing part of T, straight lines: 3.2e-16
q_z-changing part of T, kinked lines: 0.542
kappa_zz with/without lines, isotropic losses: 1.000000
kappa_zz with/without lines, azimuthal losses: 0.9568
z-rate/in-plane rate, q*length = 50: 0.01909
z-rate/in-plane rate, q*length = 200: 0.00477
INPUTS (rough GaN-like values)
temperature: 300 K
transverse, longitudinal speed: 4.1, 8.0 km/s
lattice lengths a, c: 0.32, 0.52 nm
Burgers length b: 0.32 nm
Poisson ratio: 0.20; gamma: 1.0
A in 1/tau0 = A omega^2: 4.0e-17 s
DERIVED
common (Debye-average) speed v: 4.593 km/s
Debye wavevector: 10.87 1/nm
Debye temperature: 381 K
effective length B: 0.240 nm
mean heat-carrying q: 5.32 1/nm
omega at mean q: 2.441e+13 rad/s
1/tau0 at mean q: 2.383e+10 1/s
mean free path v*tau0 at mean q: 193 nm
lambda1 at mean q, 90 deg, 1e12 cm^-2: 3.515e+09 1/s
r at mean q, 1e12 cm^-2: 0.1475
factor F(r) at mean q, 1e12 cm^-2: 0.8301
CONDUCTIVITY in W/(m K)
along the lines, any density: 181.9
N = 1e+09 cm^-2: across 181.75, false along 181.08
N = 1e+10 cm^-2: across 180.58, false along 177.10
N = 1e+11 cm^-2: across 173.13, false along 159.22
N = 1e+12 cm^-2: across 137.86, false along 105.86
drop across the lines at 1e12 cm^-2: 24.2 %
false drop along the lines at 1e12 cm^-2: 41.8 %
NEGLECTED EFFECTS
largest loss by branch conversion: 9.8 %
core reciprocal period 2 pi/c: 12.08 1/nm
heat share open to q_z jumps of 2 pi/c: 34 %
segment length assumed: 10 nm
z-rate/in-plane rate for such segments: 1.8 %
common tilt assumed: 5 deg
loss along film normal by tilt, 1e12 cm^-2: 0.184 %
ray phase shift beside a line, mean q: 0.64 rad
line spacing at 1e12 cm^-2: 10 nm
\end{verbatim}
